\section*{Why Ferroelectric Inverse Susceptibility Has Two Slopes Differing by Two, part 2}

A uniaxial ferroelectric has polarization $P$ and internal macroscopic field $E$ along its polar axis. We ask how its zero-field dielectric stiffness $\kappa=(\partial E/\partial P)_T$ varies with temperature $T$ on either side of the transition at $T_0$. Subscripts $+$ and $-$ mean above and below $T_0$. Units are SI. The crystal is a single domain, stress-free and isothermal unless stated otherwise.

The Helmholtz free energy per unit volume $f$ and entropy density $s$ satisfy
\begin{equation}
df=-s\,dT+E\,dP,
\label{eq:df}
\end{equation}
\begin{equation}
f=f_0(T)+\frac a2P^2+\frac b4P^4+\frac c6P^6 .
\label{eq:f}
\end{equation}
Here $a=a_0(T-T_0)$ with $a_0>0$; unless stated otherwise, $b>0$ and $c=0$. The susceptibility $\chi$ obeys $1/\chi=\varepsilon_0\kappa$, and the Curie constant is $C=1/(\varepsilon_0a_0)$.

The first derivation, the curvature method, differentiated $E=aP+bP^3$ in the stable state. That state has $P=0$ above $T_0$ and spontaneous polarization $P_s$ below:
\begin{equation}
P_s^2=\frac{a_0x}{b},\qquad x=T_0-T .
\label{eq:Ps}
\end{equation}
It gave $\kappa_+=a_0(T-T_0)$ and $\kappa_-=2a_0x$, hence a factor of two between the slopes. The second derivation instead takes the entropy and the growth of $P_s$ as its inputs.

The example uses rough values for lithium tantalate: $T_0=890$~K, $C=1.5\times10^5$~K, $a_0=7.53\times10^5~\mathrm{J\,m\,C^{-2}\,K^{-1}}$ and $b=1.78\times10^9~\mathrm{J\,m^5\,C^{-4}}$. This $b$ was fixed by a polarization of $50~\mu\mathrm{C/cm^2}$ at 300~K and may be half as large near $T_0$. A background susceptibility $\chi_b=40$, from displacements that do not soften at $T_0$, changes the factor 10~K from $T_0$ to 1.995. A sixth-order term with $c=b/P_r^2$, where $P_r=50~\mu\mathrm{C/cm^2}$, changes the slope ratio fitted from 2 to 20~K from $-2$ to $-2.07$. The probe field is 0.010~kV/cm. The ideal coercive field is the largest opposing field that the polarized state withstands in the uniform model.

\subsection{The factor as an inverse exponent}

Since $df=-s\,dT+E\,dP$, the equality of the mixed second derivatives of $f$ gives the Maxwell relation
\begin{equation}
\left(\frac{\partial E}{\partial T}\right)_P
=-\left(\frac{\partial s}{\partial P}\right)_T .
\label{eq:maxwell}
\end{equation}
The entropy is even in $P$ by the symmetry that reverses the polar axis. Suppose that polarization lowers it as
\begin{equation}
s(P,T)=s_0(T)-\frac{a_0}{2}P^2 ,
\label{eq:entropy}
\end{equation}
with $a_0$ constant near $T_0$. Then
\begin{equation}
\left(\frac{\partial E}{\partial T}\right)_P=a_0P .
\label{eq:dEdT}
\end{equation}

Above $T_0$ the zero-field state is $P=0$ at every temperature. Differentiating the stiffness there and exchanging the order of derivatives gives
\begin{equation}
\frac{d\kappa_+}{dT}
=\left.\frac{\partial}{\partial P}
\left(\frac{\partial E}{\partial T}\right)_P\right|_{P=0}=a_0 .
\end{equation}
At $T_0$ the unpolarized state loses its stability, so $\kappa_+(T_0)=0$. Integration gives $\kappa_+=a_0(T-T_0)$.

Below $T_0$ we follow the line $P=P_s(T)$, along which the field remains zero. Its total derivative with respect to temperature must vanish:
\begin{equation}
0=\kappa_-\frac{dP_s}{dT}
+\left(\frac{\partial E}{\partial T}\right)_{P=P_s}.
\end{equation}
Solving for the stiffness and using equation~\eqref{eq:dEdT},
\begin{equation}
\kappa_-=-\frac{a_0P_s}{dP_s/dT}.
\label{eq:line}
\end{equation}
Let the spontaneous polarization grow as $P_s=Ax^\beta$. Because $dx/dT=-1$, its derivative is $dP_s/dT=-\beta P_s/x$. Therefore
\begin{equation}
\kappa_-=\frac{a_0x}{\beta}.
\label{eq:beta}
\end{equation}
A second-order Landau transition with positive quartic coefficient has $\beta=\tfrac12$, and the factor two follows as $1/\beta$. At a tricritical point $b=0$, the balance $a_0x=cP_s^4$ gives $\beta=\tfrac14$ and the factor four.

Equation~\eqref{eq:line} has a direct reading. Cooling by a small amount changes the field that would hold the old polarization by $-a_0P_s$ per kelvin. The polarization must then grow until the field is again zero. A stiff crystal makes up this field with a small growth, and a soft crystal needs a large one. The stiffness is thus measured by how slowly $P_s$ changes with temperature.

At 10~K below $T_0$ in the example, $P_s=6.51~\mu\mathrm{C/cm^2}$ and its rate of growth on cooling is $P_s/(2x)=0.33~\mu\mathrm{C/cm^2}$ per kelvin. Their quotient is 20~K, so $\kappa_-=a_0(20~\mathrm K)$, as before.

\subsection{What each derivation assumes}

Both derivations assume a uniform single domain, a smooth free energy and thermal equilibrium. They use these assumptions differently.

The curvature method needs the form of the field as a function of $P$ at one temperature. It tolerates any temperature dependence of $b$. The entropy method needs the change of the field with temperature at fixed $P$, and the logarithmic rate of growth of $P_s$. It does not need the value of $b$ or the amplitude of $P_s$.

A temperature-dependent $b$ shows how the two agree. With $b'=db/dT$, equation~\eqref{eq:dEdT} becomes $(\partial E/\partial T)_P=a_0P+b'P^3$. Taking the logarithmic derivative of $P_s^2=a_0x/b$ gives
\begin{equation}
\frac1{P_s}\frac{dP_s}{dT}
=-\frac12\left(\frac1x+\frac{b'}b\right).
\end{equation}
The zero-field condition then gives
\begin{equation}
\kappa_-=\frac{2(a_0+b'P_s^2)}{1/x+b'/b}
=\frac{2a_0(1+b'x/b)}{(1+b'x/b)/x}=2a_0x .
\end{equation}
The entropy and the growth law both change, and their changes cancel. Using the constant-$b$ form of one with the altered form of the other would introduce a false correction.

Equation~\eqref{eq:beta} does not license the insertion of an arbitrary critical exponent. When fluctuations change $\beta$ from its Landau value, they generally also invalidate the smooth entropy expansion with constant $a_0$. The number $1/\beta$ is then not established by this argument.

\subsection{When heat cannot relax}

A field applied too quickly for heat to leave the crystal keeps its entropy fixed. We return to constant $b$, so equation~\eqref{eq:entropy} applies. Let $C_P=T(\partial s/\partial T)_P$ be the heat capacity per unit volume at fixed polarization. Setting $ds=0$ gives
\begin{equation}
0=\frac{C_P}{T}\,dT-a_0P\,dP,
\qquad
\frac{dT}{dP}=\frac{Ta_0P}{C_P}.
\end{equation}
The total derivative of the field has an additional part from this heating:
\begin{equation}
\kappa_S=\kappa+a_0P\frac{dT}{dP}
=\kappa+\frac{Ta_0^2P^2}{C_P}.
\label{eq:adiabatic}
\end{equation}
Above $T_0$ the addition vanishes because $P=0$. Below, $P_s^2=a_0x/b$ gives
\begin{equation}
\kappa_{S,-}=2a_0x\left(1+\frac{a_0^2T}{2bC_P}\right).
\end{equation}

The second term has a thermodynamic meaning. Along the zero-field line the entropy is $s_0-a_0^2x/(2b)$. Its derivative, multiplied by $T$, exceeds $C_P$ by
\begin{equation}
\Delta C=\frac{a_0^2T}{2b},
\end{equation}
which is the heat-capacity step associated with the transition. Hence the factor becomes $2(1+\Delta C/C_P)$. In the example $\Delta C=0.140~\mathrm{J\,cm^{-3}\,K^{-1}}$ and $C_P=3.5~\mathrm{J\,cm^{-3}\,K^{-1}}$, so the factor is $2(1+0.040)=2.08$.

\subsection{When strain cannot relax}

Polarization also strains the crystal. A one-strain model with elastic stiffness $K$ and electrostriction coefficient $Q$ has
\begin{equation}
f=\frac a2P^2+\frac{b_c}{4}P^4-KQSP^2+\frac K2S^2 ,
\end{equation}
apart from $f_0$. Here $S$ is the strain and $b_c$ the quartic coefficient at fixed strain. Zero stress requires $\partial f/\partial S=K(S-QP^2)=0$, hence $S=QP^2$. Substitution changes the quartic energy by $-KQ^2P^4+\tfrac12KQ^2P^4=-\tfrac12KQ^2P^4$. The stress-free coefficient is therefore
\begin{equation}
b=b_c-2KQ^2 .
\end{equation}

Now hold the strain at its spontaneous value $QP_s^2$ while probing with a small field. Differentiating $E=aP+b_cP^3-2KQSP$ at fixed $S$ gives
\begin{align}
\kappa_{c,-}&=a+3b_cP_s^2-2KQ^2P_s^2\nonumber\\
&=a+3bP_s^2+4KQ^2P_s^2\nonumber\\
&=2a_0x\left(1+\frac{2KQ^2}{b}\right).
\end{align}
The second line uses $b_c=b+2KQ^2$, and the third uses $P_s^2=a_0x/b$. Above $T_0$ both polarization and spontaneous strain vanish, so clamping has no effect there.

For $K=250$~GPa and $Q=0.02~\mathrm{m^4/C^2}$, $2KQ^2/b=0.11$ and the factor is 2.23. If the entropy in this model has no separate strain dependence, the heating term in equation~\eqref{eq:adiabatic} is unchanged by clamping and the corrections add. The combined factor is 2.31. Thermal expansion gives the entropy such a strain dependence; an expansion coefficient between $0.5\times10^{-5}$ and $1.5\times10^{-5}~\mathrm{K^{-1}}$, at the same stress-free $a_0$, raises the combined factor to between 2.32 and 2.34. Numerical solutions with heat, strain or both constrained agreed with these formulas 10~K from $T_0$.

\subsection{Consequence for electro-optic modulation}

Let the inverse square of a refractive index change by $gP^2$ when the crystal is polarized. The linear electro-optic, or Pockels, coefficient is the derivative of this change with respect to field:
\begin{equation}
r=2gP_s\frac{dP}{dE}=\frac{2gP_s}{\kappa_-}
=\frac{gP_s}{a_0x}=\frac g{\sqrt{a_0bx}} .
\label{eq:r}
\end{equation}
With $g=0.10~\mathrm{m^4/C^2}$ and $x=10$~K, this gives 865~pm/V. Using the stiffness from 10~K above $T_0$ with the same $P_s$ would give 1729~pm/V. The twofold stiffness therefore halves the index change produced by a given small field. If heat and strain are both constrained, the model gives 750~pm/V, with $g$ held fixed. A real clamped crystal can also have a different $g$, because strain itself changes the refractive index.

\subsection{How fluctuations disturb the upper slope}

Landau theory neglects the effect of spatial fluctuations on the mean response. Add an energy $\tfrac12\gamma|\nabla P|^2$ and consider a wave whose direction makes an angle $\theta$ with the polar axis. Its bound charge produces an additional stiffness $D\cos^2\theta$, with $D=1/(\varepsilon_0\chi_b)$ for a large background susceptibility. In the Gaussian approximation,
\begin{equation}
\langle\delta P^2\rangle
=k_BT\int\frac{d^3k}{(2\pi)^3}
\frac1{a+\gamma k^2+D\cos^2\theta}.
\end{equation}
Averaging the quartic energy over these fluctuations adds $3b\langle\delta P^2\rangle$ to the upper stiffness. Its derivative with respect to $a$, at fixed thermal prefactor, is $1-3bk_BT I(a)$, where
\begin{equation}
I(a)=\int\frac{d^3k}{(2\pi)^3}
\frac1{(a+\gamma k^2+D\cos^2\theta)^2}.
\end{equation}

For $a+\gamma k^2\ll D$, the integral over $\cos\theta$ is $\pi/[2\sqrt D(a+\gamma k^2)^{3/2}]$. The remaining radial integral depends logarithmically on $a$:
\begin{equation}
\int_0^\Lambda\frac{k^2dk}{(a+\gamma k^2)^{3/2}}
\simeq\gamma^{-3/2}
\left[\ln\left(2\Lambda\sqrt{\gamma/a}\right)-1\right].
\end{equation}
Here $\Lambda$ is a large cutoff wavenumber. The angular measure and $(2\pi)^{-3}$ leave a factor $1/(4\pi^2)$. Between $a_1$ and a larger $a_2$, the slope therefore differs by the fraction
\begin{equation}
3bk_BT\,[I(a_1)-I(a_2)]
\simeq\frac{3bk_BT}{16\pi\sqrt D\,\gamma^{3/2}}
\ln\frac{a_2}{a_1}
\end{equation}
of $a_0$. Set $\gamma=a_0T_0\xi_0^2$, with an assumed correlation-length amplitude $\xi_0=0.3$~nm. To first order, the upper slope then falls by roughly 12\% of $a_0$ between 20 and 2~K above $T_0$. The same term also lowers the transition temperature, by about 200~K for $\Lambda=\pi/(0.5~\mathrm{nm})$ and by an amount that depends strongly on the cutoff, so distances must be counted from the shifted transition. For this cutoff $3bk_BT\,I$ is itself 0.23 at 20~K and 0.35 at 2~K, which is not small, so higher orders matter: evaluating the fluctuations with the corrected stiffness in place of $a$ reduces the fall to about 7\%. This estimate scales as $\xi_0^{-3}$ and is sensitive to the assumed length. Its logarithm grows without bound as $T\to T_0$, so it cannot be carried to $T_0$ itself, and the limiting slopes found earlier are those of Landau theory. The lower slope is not derived here with fluctuations. Corrections of the same order must be expected in it and in the slope ratio, so for these parameters fluctuations may move the factor by ten percent or more, beyond the background and sixth-order effects sized earlier.

\subsection{The model beside a real crystal}

The transition temperature, Curie constant and 300~K polarization are rough values for lithium tantalate, whose transition temperature varies with composition. Near $T_0$, conduction obstructs an isothermal electrical measurement. For a 0.5~mm plate with thermal diffusivity $1~\mathrm{mm^2/s}$ and faces at fixed temperature, the slowest thermal mode has a relaxation frequency (decay rate divided by $2\pi$) of 6.3~Hz. With the permittivity found 10~K below $T_0$, a conductivity of $10^{-3}$~S/m gives a conduction loss tangent of about 380 at that frequency, but 0.024 at 100~kHz. At the higher frequency the response is adiabatic, and the model, with its rough $b$, gives the factor 2.08 if strain remains free and about 2.3 if it is clamped. The frequency alone does not clamp the thickness of this plate, whose thickness resonance lies near 6~MHz. Modulators work far from this regime, near room temperature. Extrapolation to 300~K gives $\chi=C/(2\times590~\mathrm K)=127$, for the soft part alone, compared with a rough real value of 40 for the whole susceptibility, so the linear law overestimates it there by at least a factor of three. Equation~\eqref{eq:r} inherits this error: it gives 113~pm/V at 300~K, whereas $2gP_s\varepsilon_0\chi$ with $\chi=40$ gives 35~pm/V. Moving domain walls add to the susceptibility below $T_0$ and can reduce the apparent factor; a poorly polarizable electrode layer adds a series stiffness. Neither effect is sized here. The values used are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (rough, lithium tantalate regime)
Transition temperature T0: 890 K
Curie constant C: 1.50e+05 K
Polarization at 300 K: 50 uC/cm2
Heat capacity at fixed P: 3.5 J/(cm3 K)
Electrostriction Q: 0.02 m4/C2
Elastic stiffness: 250 GPa
Quadratic electro-optic g: 0.10 m4/C2
Background susceptibility: 40
Conductivity near T0: 1.0e-03 S/m
Thermal diffusivity: 1.0 mm2/s
Crystal thickness: 0.5 mm
Correlation length amplitude: 0.3 nm
Fluctuation cutoff length: 0.5 nm
LANDAU COEFFICIENTS
a0: 7.529e+05 J m/(C2 K)
b: 1.777e+09 J m5/C4
c, used only for sizing: 7.108e+09 J m9/C6
INVERSE SUSCEPTIBILITY (dimensionless)
5 K from T0: above 3.333e-05, below 6.667e-05
10 K from T0: above 6.667e-05, below 1.333e-04
20 K from T0: above 1.333e-04, below 2.667e-04
Slope above T0: 6.6667e-06 1/K
Slope below T0: -1.3333e-05 1/K
Signed slope ratio: -2.00000
Same with b varying 1% per K: -2.00000
Stiffness factor if b = 0: 4.0000
AT 10 K FROM T0
Susceptibility above: 15000
Susceptibility below: 7500
Spontaneous polarization: 6.51 uC/cm2
Pockels r, isothermal and free: 865 pm/V
Pockels r using upper stiffness: 1729 pm/V
Pockels r, adiabatic and clamped: 750 pm/V
NEGLECTED EFFECTS
Heat-capacity step: 0.140 J/(cm3 K)
Factor, adiabatic and free: 2.080
Factor, isothermal and clamped: 2.225
Factor, adiabatic and clamped: 2.305
Slope ratio, 2-20 K, with c: -2.070
Factor with background included: 1.995
Ideal coercive field, 10 K below: 1.89 kV/cm
Probe field: 0.010 kV/cm
Probe-field drop of P/E, 10 K above: 4.2e-06
Thermal relaxation frequency: 6.3 Hz
Conduction loss tangent there: 379
Conduction loss tangent at 100 kHz: 0.024
Fluctuation slope drift, 20 to 2 K: 12.0 %
Model susceptibility at 300 K: 127
\end{verbatim}
